# Odd invariants in L-point and X-point ordering of fcc alloy sublattices

When a Landau free energy is fitted to an ordering alloy layer, one must decide how to find the transition temperature. If no cubic term exists, the zero of the quadratic coefficient may be the transition. If one exists, the ordered phase can win while the disordered phase is still locally stable, and a finite jump must be looked for. Wavevector conservation settles which terms are allowed before any energy is computed.

## 1. One wave: L and X look alike

Atoms A and B share the cation sublattice of a zincblende alloy, a face-centred cubic (fcc) lattice with cubic edge $a$. Let $x$ be the fraction of A, and $p(\mathbf R)$ the mean occupation of site $\mathbf R$ by A. A single ordering wave is

$$p(\mathbf R)=x+\eta\cos(\mathbf k\cdot\mathbf R).$$

CuPt order has $\mathbf k=(\pi/a)(1,1,1)$, an L point. Successive (111) planes then have occupations $x+\eta$ and $x-\eta$. For $\mathbf k=(2\pi/a)(0,0,1)$, an X point, the same happens on successive (001) planes.

In both cases a lattice translation by one plane exchanges rich and poor planes, which changes $\eta$ into $-\eta$. The free energy cannot depend on this shift, so $F(\eta)=F(-\eta)$. One wave therefore has no cubic term at either point. Any difference must come from several waves together.

## 2. Several waves

There are four inequivalent L waves, in units of $2\pi/a$,

$$\tfrac12(1,1,1),\quad \tfrac12(-1,1,1),\quad \tfrac12(1,-1,1),\quad \tfrac12(1,1,-1),$$

and three X waves, $(1,0,0)$, $(0,1,0)$, $(0,0,1)$. For each of them $2\mathbf k$ is a reciprocal-lattice vector. With the origin on a site, $\sigma_i(\mathbf R)=\cos(\mathbf k_i\cdot\mathbf R)$ is therefore $\pm1$ and the sine vanishes on every site, so one real amplitude per wave is enough:

$$p(\mathbf R)=x+\delta(\mathbf R),\qquad \delta=\sum_i\eta_i\sigma_i .$$

A translation $\mathbf t$ multiplies $\eta_i$ by $e^{i\mathbf k_i\cdot\mathbf t}=\pm1$. A product $\eta_i\eta_j\eta_l$ survives all translations only if $\mathbf k_i+\mathbf k_j+\mathbf k_l=\mathbf G$. In units of $2\pi/a$, the fcc vectors $\mathbf G$ have three integer components, all even or all odd.

**L waves.** Each component of a sum of three L vectors is a sum of three numbers $\pm\frac12$, which is half-odd and never an integer. Every cubic term is forbidden. A single translation shows more. For $\mathbf t=a(1,0,0)$,

$$\mathbf k_i\cdot\mathbf t=\pm\pi\ \text{ for all four waves, so }\ F(\eta_1,\eta_2,\eta_3,\eta_4)=F(-\eta_1,-\eta_2,-\eta_3,-\eta_4).$$

All odd orders vanish, at any composition and for interactions among any number of atoms.

**X waves.** Here $(1,0,0)+(0,1,0)+(0,0,1)=(1,1,1)=\mathbf G$, so $\eta_1\eta_2\eta_3$ is allowed. It is the one cubic invariant: the translation $\frac a2(0,1,1)$ reverses $\eta_2$ and $\eta_3$ and keeps $\eta_1$, and its partners reverse the other pairs. A surviving monomial must then have exponents of equal parity, and at third order this leaves $\eta_1\eta_2\eta_3$.

The same parity rule holds for L, where $\frac a2(1,1,0)$ and its partners also reverse pairs. Point operations about a site permute the waves without signs, because the cosine is even. The quartic invariants are therefore $\sum_i\eta_i^4$ and $\sum_{i<j}\eta_i^2\eta_j^2$ for both stars, with $\eta_1\eta_2\eta_3\eta_4$ in addition for L. Averaging over the full set of operations on an eight-site cell gives the same counts: no cubic and three quartic invariants for L, one cubic and two quartic for X.

**Limit: a film.** An ideal (001) surface removes vertical translations but keeps $a[100]$, which lies in the surface. The L prohibition survives. Now let a reconstruction double the period along $[110]$ and keep the translation $\frac a2[1\bar10]$. Then $a[100]=\frac a2[110]+\frac a2[1\bar10]$ is lost. The remaining translations leave the waves $\frac12(1,1,1)$ and $\frac12(1,1,-1)$ unchanged, so even linear terms in these two amplitudes are allowed. Such a surface acts as an ordering field on two of the four variants.

## 3. How large is the allowed term?

Symmetry permits the X term but does not give its size. Take a pair energy $J(\mathbf d)$ between A atoms separated by $\mathbf d$, and the mean-field approximation, in which sites are statistically independent. Terms linear in occupation are constant at fixed $x$. With

$$V(\mathbf k)=\sum_{\mathbf d}J(\mathbf d)\cos(\mathbf k\cdot\mathbf d),$$

each wave contributes $\frac12V(\mathbf k_i)\eta_i^2$ per site, because $\sigma_i^2=1$ and $\langle\sigma_i\sigma_j\rangle=0$ for $i\ne j$. Angle brackets denote a site average. The free energy per site relative to the disordered state is

$$\Delta F=\tfrac12\sum_iV(\mathbf k_i)\eta_i^2+kT\,[\langle g(x+\delta)\rangle-g(x)],$$

$$g(p)=p\ln p+(1-p)\ln(1-p).$$

Since $g'=\ln p-\ln(1-p)$, the next derivatives at $p=x$ are

$$g_2=\frac1x+\frac1{1-x}=\frac1{x(1-x)},$$

$$g_3=-\frac1{x^2}+\frac1{(1-x)^2}=\frac{2x-1}{x^2(1-x)^2},\qquad g_4=\frac2{x^3}+\frac2{(1-x)^3}.$$

The moments of $\delta$ are also needed. First, $\langle\delta^2\rangle=\sum\eta_i^2$. For X, $\sigma_1\sigma_2\sigma_3=1$ on every site, and the product can be drawn from $\delta^3$ in $3!$ orders, so $\langle\delta^3\rangle=6\eta_1\eta_2\eta_3$. For L it is zero. At fourth order,

$$\langle\delta^4\rangle=\sum_i\eta_i^4+6\sum_{i<j}\eta_i^2\eta_j^2\;\big[+24\,\eta_1\eta_2\eta_3\eta_4\text{ for L}\big].$$

The cubic term for X is thus $kT(g_3/6)\,6\eta_1\eta_2\eta_3=kT\,g_3\,\eta_1\eta_2\eta_3$.

**Limit: $x=\frac12$.** Here $g_3=0$. The reason is more general than mean field. Exchanging the species maps $x\to1-x$ and $\eta\to-\eta$. If the energy is symmetric under this, apart from terms fixed by $x$, the cubic coefficient obeys $C(x)=-C(1-x)$ and vanishes at $x=\frac12$. Pair energies have this symmetry.

**Breaking the symmetry.** Add an energy $w\,\delta\delta'\delta''$ for each triangle of nearest neighbours. There are 8 triangles per site. The X waves divide the lattice into four sublattices with deviations $\delta_1,\dots,\delta_4$, whose sum is zero. Each triangle touches three different sublattices, and each of the four choices is equally frequent. For zero sum, the sum of triple products is one third of the sum of cubes:

$$\tfrac13\sum_a\delta_a^3=\tfrac13\cdot4\cdot6\,\eta_1\eta_2\eta_3=8\,\eta_1\eta_2\eta_3 .$$

The mean over four choices is $2\eta_1\eta_2\eta_3$, and eight triangles give $16w\,\eta_1\eta_2\eta_3$. Near $x=\frac12$, $g_3\approx32(x-\frac12)$, so the total cubic coefficient vanishes at $x-\frac12\approx-w/(2kT)$. For $w=1$ meV and $kT=0.0795$ eV the zero moves to $x=0.494$. Equal composition alone does not remove the cubic term.

## 4. L order: is the transition continuous?

The absence of a cubic term does not prove continuity, since a negative quartic term could still produce a jump. In this model the question can be answered at fixed $x$ as long as $\delta$ contains L waves alone; the X waves that two L waves can induce are taken up at the end of this section.

The translation $a[100]$ maps $\delta$ to $-\delta$, so both signs occur equally often and all odd moments vanish. The even derivatives of $g$ are positive:

$$g^{(2n)}(x)=(2n-2)!\left[\frac1{x^{2n-1}}+\frac1{(1-x)^{2n-1}}\right].$$

Both $x+\delta$ and $x-\delta$ must lie between 0 and 1, so $|\delta|\le\min(x,1-x)$ and the Taylor series may be used. Dropping its positive terms beyond fourth order, and using $\langle\delta^4\rangle\ge\langle\delta^2\rangle^2$, gives with $s=\sum\eta_i^2$

$$\Delta F\ge\tfrac12\,r\,s+\tfrac1{24}kT g_4\,s^2,\qquad r=V(\mathrm L)+kT g_2 .$$

For $r\ge0$ the disordered state is the minimum. For $r<0$ an ordered minimum has $\Delta F<0$, hence $s<-12r/(kTg_4)$, which tends to zero with $r$. Among states built from L waves alone the transition is continuous, at

$$kT_0=x(1-x)\,|V(\mathrm L)|.$$

For one wave near $T_0$, setting the derivative of $\frac12r\eta^2+\frac1{24}kTg_4\eta^4$ to zero gives $\eta^2=-6r/(kTg_4)$.

The model does not select CuPt uniquely. The amplitudes $\frac12(\eta,\eta,\eta,-\eta)$ also give $\delta=\pm\eta$ with equal weights, hence the same free energy. Something outside the model must choose. The surface field of Section 2 selects a single wave only if it acts with unequal strength on its two waves. For equal strengths $h$, one wave gains $h\eta$, and so does the four-wave state with $\eta_1=\eta_4=\eta/2$ and $\eta_2=-\eta_3=\eta/2$, where waves 1 and 4 are the two that feel the field.

**Limit: composition free to adjust.** At fixed chemical potential the mean composition may shift by $m$. For one L wave the leading extra terms are

$$\tfrac12[V(0)+kTg_2]\,m^2+\tfrac12kTg_3\,m\,\eta^2 .$$

The second comes from $\frac16g_3\langle(m+\delta)^3\rangle$, which contains $3m\eta^2$. Minimizing over $m$ changes the quartic coefficient to

$$\frac{kTg_4}{24}-\frac{(kTg_3)^2}{8[V(0)+kTg_2]} .$$

The fixed-composition proof does not cover this case, so the sign of the difference has to be checked.

**Limit: induced X waves.** Two L waves add up to an X wave, so $\delta^2=s+\sum_jc_j\sigma_j^{\mathrm X}$ with $c_j$ of the form $2(\eta_1\eta_2+\eta_3\eta_4)$, and $\langle\delta^4\rangle=s^2+\sum_jc_j^2$. An X amplitude $m_j$ adds $\frac12[V(\mathrm X)+kTg_2]m_j^2+\frac12kTg_3\,m_jc_j$, which is allowed at fixed $x$. Minimizing over $m_j$ turns the quartic part into $us^2+(u-\ell)\sum_jc_j^2$, with $u=kTg_4/24$ and $\ell=(kTg_3)^2/(8[V(\mathrm X)+kTg_2])$. The one-wave and four-wave states above have $c_j=0$ and are unaffected. Four amplitudes of equal size with positive product have $\sum_jc_j^2=3s^2$; they are favoured when $\ell>u$, and their quartic coefficient $4u-3\ell$ is negative when $\ell>4u/3$. For the L energies of Section 6, $\ell<u$ at $x=0.52$ and $0.70$, and minimizing over all eight site occupations shows no jump. For $J_1=0.10$ eV and $J_2=0.055$ eV, with the same $V(\mathrm L)$ but $V(\mathrm X)=-0.07$ eV, $x=0.15$ gives $u=1.04$ eV and $\ell=1.58$ eV, and order appears with a jump at 498 K, above $T_0=488$ K. Continuity at L therefore depends on the energies and the composition.

## 5. X order: the jump

Write $\eta_i=\sqrt s\,n_i$ with $\sum n_i^2=1$. A quadratic, a cubic and a quartic term first allow an ordered phase at a quadratic coefficient proportional to (cubic)$^2$/(quartic), here to $n_1^2n_2^2n_3^2/\langle(\sum n_i\sigma_i)^4\rangle$. Let $e_2$ be the sum of pair products of the $n_i^2$, and $e_3$ their triple product. The ratio is

$$\frac{e_3}{1+4e_2}\le\frac{e_2^2}{3(1+4e_2)}\le\frac1{63},$$

using $e_3\le e_2^2/3$ and $e_2\le\frac13$. Equality needs amplitudes of equal size, so these order first on cooling. For $\eta_i=\eta$, $\langle\delta^4\rangle=(3+18)\eta^4$ and

$$\Delta F\approx\tfrac32[V(\mathrm X)+kTg_2]\eta^2+kTg_3\,\eta^3+\tfrac78kTg_4\,\eta^4 .$$

Call the coefficients $a_2,a_3,a_4$. At the transition $a_2+a_3\eta+a_4\eta^2$ has a double root, so $\eta^*=-a_3/(2a_4)$ and $a_2=a_3^2/(4a_4)$:

$$\eta^*=-\frac{4g_3}{7g_4},\qquad V(\mathrm X)+kT_1g_2=\frac{4g_3^2}{21g_4}\,kT_1,$$

$$kT_1=\frac{|V(\mathrm X)|}{g_2-4g_3^2/(21g_4)} .$$

The two phases have equal free energy there, so the latent heat is their energy difference, $\frac32|V(\mathrm X)|\eta^{*2}$ per site.

**Limit: $x\to\frac12$.** With $g_2\approx4$, $g_3\approx32(x-\frac12)$ and $g_4\approx32$, one finds $\eta^*\approx-\frac47(x-\frac12)$ and $(T_1-T_0)/T_0\approx\frac{32}{21}(x-\frac12)^2$. Here $T_0$ is where the quadratic coefficient vanishes. In mean field the jump disappears linearly and the temperature offset quadratically. Fluctuations, which are left out here, may leave a jump even at $x=\frac12$.

## 6. Numbers for a growing layer

The inputs are chosen to be roughly those of GaInP grown from the vapour: $a=0.565$ nm, $T=923$ K, $x=0.52$. The pair energies are chosen, not derived from GaInP, so that ordering falls near the growth temperature.

Counting neighbours gives $V(\mathrm L)=-6J_2$, $V(\mathrm X)=-4J_1+6J_2$ and $V(0)=12J_1+6J_2$, where $J_1$ and $J_2$ are first- and second-neighbour energies.

**L model:** $J_1=0.020$ eV, $J_2=0.055$ eV, so $V(\mathrm L)=-0.330$ eV. With $g_2=4.006$, $kT_0=0.330/4.006=0.0824$ eV, or $T_0=956$ K. At 923 K, $r=-0.330+0.07954\times4.0064=-0.01133$ eV. With $g_4=32.3$,

$$\eta\approx\sqrt{\frac{6\times0.01133}{0.07954\times32.31}}=0.163 .$$

The full mean-field value is 0.158; the Landau value is 3% above it, because the omitted even terms are positive. Alternate (111) planes contain 68% and 36% A.

If composition can adjust, the quartic coefficient of 0.111 eV loses 0.0004 eV at $x=0.52$. At $x=0.70$ it loses 0.055 of 0.231 eV. It stays positive in both cases.

**X model:** $J_1=0.070$ eV, $J_2=-0.010$ eV, so $V(\mathrm X)=-0.340$ eV. At $x=0.52$, $g_3=0.642$ and

$$\eta^*\approx-\frac{4\times0.642}{7\times32.3}=-0.0114 .$$

| $x$ | $T_0$ (K) | $T_1$, full (K) | $T_1$, Landau (K) | $\eta^*$, full |
|---|---|---|---|---|
| 0.52 | 984.8 | 985.4 | 985.4 | −0.0114 |
| 0.55 | 976.5 | 980.3 | 980.2 | −0.0285 |
| 0.60 | 946.9 | 961.4 | 960.0 | −0.0561 |

At $x=0.60$ one sublattice drops to $0.60-3(0.056)=0.43$, the other three rise to 0.66, and the latent heat is 1.6 meV per site. The Landau jump, −0.049, is 13% smaller in size than the full one. Letting the composition relax there at fixed amplitude raises $T_1$ by about 0.2 K. Within mean field, at $x=0.52$ the quadratic coefficient locates the X transition within 1 K; at $x=0.60$ it misses by 14.5 K.

**Fluctuations** are a large omission in these temperatures. A spherical-model estimate gives each wave the variance $kT/[V(\mathbf k)+\lambda]$ and fixes $\lambda$ so that the mean variance equals the true site value $x(1-x)$. Order sets in when $\lambda=-V_{\min}$. This lowers $T_0$ to about 0.64 of its mean-field value for L and 0.38 for X. In this rough estimate the L transition moves from 956 K to about 610 K, and the model layer is disordered at 923 K. The symmetry result is unaffected, but fluctuations could alter the continuous character found in Section 4, which this estimate does not decide.

## 7. What the band edge inherits

A band-edge energy is a scalar and obeys the same translation rule: L order shifts it evenly in $\eta$. Consider one band whose minimum at $\Gamma$ lies $\Delta_{\mathrm L}$ below L and $\Delta_{\mathrm X}$ below X, with a site-energy difference $W$ between A and B. The mean potential $W\delta$ couples $\Gamma$ to $\mathbf k_i$ with strength $W\eta_i$, and second-order perturbation theory gives $-W^2\sum\eta_i^2/\Delta$.

At third order, X waves allow the closed path $\Gamma\to\mathbf k_i\to\mathbf k_j\to\Gamma$, whose middle step uses the third wave. Six ordered choices and two negative denominators give $+6W^3\eta_1\eta_2\eta_3/\Delta_{\mathrm X}^2$. For L no such path closes.

Take $W=0.30$ eV, $\Delta_{\mathrm L}=0.36$ eV and $\Delta_{\mathrm X}=1.60$ eV. The mean potential of the X order at the $x=0.60$ jump shifts the edge by −543 µeV, and by −521 µeV with all amplitudes reversed. Half the difference, −11 µeV, is the cubic term of the mean potential. For the L order of Section 6, one wave couples just two states, and

$$\frac{\Delta_{\mathrm L}}2-\sqrt{\frac{\Delta_{\mathrm L}^2}4+W^2\eta^2}=-6.1\ \text{meV}.$$

This is not the whole effect. Random occupation also lowers the edge, in second order by $W^2\langle p(1-p)\rangle I$, where $I=2.45$ eV$^{-1}$ is the zone average of $1/(E-E_\Gamma)$ for a band with matrix elements $-0.10$ eV between first and $+0.07$ eV between second neighbours, which has the two gaps above. Since $\langle p(1-p)\rangle=x(1-x)-\eta^2$, ordering weakens this lowering by $W^2\eta^2I=5.5$ meV. At second order the net shift is

$$-W^2\eta^2\left(\frac1{\Delta_{\mathrm L}}-I\right)=-0.7\ \text{meV}.$$

The two parts nearly cancel. To second order, the disorder lowering is 55 meV without order, about 15% of $\Delta_{\mathrm L}$; corrections of that relative size to the 5.5 meV would rival the net shift, so even its sign is not secure here. Its evenness in $\eta$ is.

The X shift needs the same correction. With three equal waves, $\langle p(1-p)\rangle=x(1-x)-3\eta^2$, and the net second-order shift at the $x=0.60$ jump is $3W^2\eta^2(I-1/\Delta_{\mathrm X})=+1.6$ meV. At this order, random occupation reverses the sign found from the mean potential; higher orders are not computed here. It can also contribute cubic terms: the third cumulant of a site occupation, $p(1-p)(1-2p)$, for example, contains $2\delta^3$. The mean-potential value need not be the full cubic shift.

## 8. Beside the real material

GaInP grown on (001) GaAs does show CuPt order, usually in two of the four variants, and its gap can fall by very roughly 0.1 eV. The one-band shift above is far smaller and is no prediction of that gap. One assumption that growth breaks is equilibrium throughout the layer. With a rough exchange barrier of 3.5 eV, an attempt rate of $10^{13}$ s$^{-1}$ and growth at 0.7 nm/s, a bulk site makes about $3\times10^{-7}$ exchanges while one layer of thickness $a/2$ is deposited. Growing 1 µm takes about 1400 s and gives about $10^{-3}$ exchanges per site in the layer deposited first and half that on average (a barrier of 3.0 eV would give about 0.6 and 0.3). With the 3.5 eV barrier the order is therefore inherited from the surface, and the bulk amplitude could lie anywhere from zero to its limit of 0.48 instead of at 0.158. At best the pair energies are effective values for a near-surface region, and the model does not explain why CuPt order forms in GaInP. The ban on odd L terms needs just the translation $a[100]$ and holds wherever that translation does; a reconstruction like that of Section 2 removes it at the surface. The remaining values are in the numerical output.

## Computed values

```
Allowed ordered products, L: cubic, quartic, quintic: 0 64 0
Allowed ordered products, X: cubic: 6
Independent invariants, L: cubic, quartic: 0 3
Independent invariants, X: cubic, quartic: 1 2
Ideal (001) film, L: linear, cubic: 0 0
One in-plane period doubled, L linear fields: 2
Cubic edge 0.565 nm; CuPt period 0.652 nm
L model J1, J2 = 0.020, 0.055 eV
L model V(L), V(0) = -0.330, 0.570 eV
X model J1, J2 = 0.070, -0.010 eV
X model V(X), V(0) = -0.340, 0.780 eV
Growth: x = 0.52, T = 923 K, kT = 0.07954 eV
g2, g3, g4 at growth x = 4.0064, 0.6421, 32.308
L transition at growth x: 955.8 K
L amplitude at growth T: full 0.1576, Landau 0.1627
Occupations of alternate (111) planes: 0.678, 0.362
X order, x = 0.51: T0 = 985.99 K, T1 full = 986.14 K, Landau = 986.14 K
   jump full = -0.00571, Landau = -0.00571, latent heat = 0.0166 meV/site
X order, x = 0.52: T0 = 984.81 K, T1 full = 985.41 K, Landau = 985.40 K
   jump full = -0.01142, Landau = -0.01136, latent heat = 0.0665 meV/site
X order, x = 0.55: T0 = 976.52 K, T1 full = 980.25 K, Landau = 980.15 K
   jump full = -0.02845, Landau = -0.02746, latent heat = 0.4129 meV/site
X order, x = 0.60: T0 = 946.93 K, T1 full = 961.44 K, Landau = 959.99 K
   jump full = -0.05614, Landau = -0.04898, latent heat = 1.6075 meV/site
Open system X, x = 0.60: composition step -7.48e-04
Open system X, x = 0.60: T1 rises by 0.191 K
L quartic at x = 0.52: fixed x 0.1109 eV, open loss 3.88e-04 eV
L quartic at x = 0.70: fixed x 0.2307 eV, open loss 0.0549 eV
Spherical / mean-field T0: L 0.642, X 0.378
Triangle coefficient 16.0; w = 1.0 meV
X cubic term then vanishes at x = 0.4937 (T = 923 K)
Band: hoppings 0.10, -0.07 eV; site step 0.30 eV
Band gaps from Gamma: L 0.360 eV, X 1.600 eV
L-order edge shift: full -6.109 meV, 2nd order -6.213 meV
Zone average of 1/(E-E0): 2.454 1/eV
Disorder shift, no order: -55.14 meV
Disorder shift change due to L order: +5.490 meV
Net 2nd-order edge shift due to L order: -0.723 meV
X-order edge shift, jump at x = 0.60: -543.15 ueV
Same with all amplitudes reversed: -520.77 ueV
Growth rate 0.7 nm/s; layer time 0.404 s
Bulk exchange barrier 3.5 eV, attempt rate 1e+13 1/s
Bulk exchanges per site per layer time: 3.1e-07
```
